# Why hydrofluoric acid leaves lanthanum oxide behind as fluoride

**Q:** I have a 5 nm lanthanum oxide film to strip. I plan to use 0.1 mol/L hydrofluoric acid, because HF is the etchant for oxides, high-k ones included. An acid supplies protons, the protons turn the oxide ions into water, and the metal goes into solution. What could go wrong?

**A:** The first half of that sentence is sound. Let us put numbers on it, then ask separately where the metal goes.

In water I represent the surface of the oxide by its hydroxide, La(OH)$_3$. I treat the solution as ideal, at 298.15 K, with the activity of water equal to one and concentrations measured relative to 1 mol/L, so that equilibrium constants are pure numbers. Write $x=[\mathrm{La^{3+}}]$, $H=[\mathrm{H^+}]$, $w=[\mathrm{OH^-}]$. At saturation

$$x\,w^3=K_{OH},\qquad H\,w=K_w .$$

Substituting $w=K_w/H$ into the first relation gives

$$x=\frac{K_{OH}}{K_w^3}\,H^3 .$$

With the rough value $K_{OH}=10^{-21}$ and $K_w=10^{-14}$, the prefactor is $10^{21}$. At $H=0.01$ the formula asks for $x=10^{15}$ mol/L, which no solution can hold. The meaning is that hydroxide solubility sets no limit in acid. The limit is the supply of protons, three per lanthanum.

**Q:** And I have plenty of protons?

**A:** Count the lanthanum. I take a rough volume of 41 Å$^3$ of oxide per La. The film then holds

$$\frac{5\times10^{-7}\ \mathrm{cm}}{41\times10^{-24}\ \mathrm{cm^3}\times6.022\times10^{23}\ \mathrm{mol^{-1}}}=2.03\times10^{-8}\ \mathrm{mol/cm^2}.$$

Under 1 mm of liquid, each square centimetre has $10^{-4}$ L above it. If everything dissolved, the lanthanum concentration would be $L=2.03\times10^{-4}$ mol/L. That costs $3L=6.1\times10^{-4}$ mol/L of acid, far less than 0.1 mol/L.

**Q:** Then the film dissolves in HF.

**A:** At equilibrium the oxide is consumed, though a dense solid product could slow that. Whether the lanthanum stays dissolved is another question, because HF also brings fluoride, and lanthanum fluoride has its own solubility product. With $f=[\mathrm{F^-}]$,

$$x f^3\le K_F,$$

with equality when solid LaF$_3$ is present. A rough value is $K_F=10^{-18}$.

**Q:** But that supports me. The hydroxide has the smaller product, $10^{-21}$ against $10^{-18}$. The fluoride is the more soluble solid, so why would the less soluble one turn into it?

**A:** Comparing the two products answers a different question: which solid forms when free fluoride and free hydroxide are equally concentrated. In an acid they are not. HF supplies fluoride and destroys hydroxide at the same time. The reaction to judge is

$$\mathrm{La(OH)_3+3HF\to LaF_3+3H_2O}.$$

It is the sum of four steps, and the constant of a sum is the product of the constants:

- La(OH)$_3\to$ La$^{3+}$ + 3OH$^-$, constant $K_{OH}$;
- 3HF $\to$ 3H$^+$ + 3F$^-$, constant $K_a^3$;
- 3H$^+$ + 3OH$^-\to$ 3H$_2$O, constant $K_w^{-3}$;
- La$^{3+}$ + 3F$^-\to$ LaF$_3$, constant $K_F^{-1}$.

The dissolved ions cancel, leaving

$$K_{conv}=\frac{K_{OH}K_a^3}{K_w^3K_F}.$$

With the rough acid constant $K_a=7\times10^{-4}$,

$$K_{conv}=\frac{10^{-21}\times3.43\times10^{-10}}{10^{-42}\times10^{-18}}=3.43\times10^{29}.$$

The standard free energy change is $-k_BT\ln K_{conv}=-1.75$ eV per La. Both solids have unit activity, so they coexist only if $K_{conv}=[\mathrm{HF}]^{-3}$, that is, at

$$[\mathrm{HF}]=K_{conv}^{-1/3}=1.43\times10^{-10}\ \mathrm{mol/L}.$$

Above that concentration the hydroxide is unstable towards the fluoride. Your bath is almost nine decades above it.

**Q:** HF is a weak acid, though. Most of it is undissociated, so there may be too little free fluoride to precipitate anything.

**A:** That has to be calculated. Let $h=[\mathrm{HF}]$. Some fluoride binds to HF as HF$_2^-$, with $[\mathrm{HF_2^-}]=K_2hf$ and a rough $K_2=4$. In this acidic bath, hydroxide and dissolved lanthanum contribute negligibly to the charge balance; the second omission is justified by the result below. Positive and negative charges then balance as

$$H=f+K_2hf=f(1+K_2h).$$

Insert this into the dissociation law $Hf=K_ah$:

$$f^2(1+K_2h)=K_ah\quad\Rightarrow\quad f=\sqrt{\frac{K_ah}{1+K_2h}} .$$

The value of $h$ follows from counting fluorine. If the film converts, $3L$ is locked in the solid, so

$$h+f+2K_2hf=0.1-3L=0.0994 .$$

The factor 2 is there because HF$_2^-$ holds two fluorines. The solution is $h=0.088$ and $f=0.00675$ mol/L. As a check, $1+K_2h=1.35$, and $\sqrt{7\times10^{-4}\times0.088/1.35}=0.00675$. The proton concentration is $0.00675\times1.35=0.0091$ mol/L, or pH 2.04.

The free lanthanum ion over LaF$_3$ is therefore

$$x=\frac{K_F}{f^3}=\frac{10^{-18}}{(0.00675)^3}=3.26\times10^{-12}\ \mathrm{mol/L}.$$

Weak dissociation does not help you: less than a tenth of the fluorine is free fluoride, and it is ample.

**Q:** You have counted bare La$^{3+}$. Surely fluoride also makes soluble complexes.

**A:** It does, and they hold most of the dissolved lanthanum. Let $\beta_n$ be the constant for forming a complex from La$^{3+}$ and $n$ fluorides. The complexes LaF$^{2+}$ and LaF$_2^+$ have concentrations $\beta_1xf$ and $\beta_2xf^2$. The total in solution is

$$S=x(1+\beta_1f+\beta_2f^2)=\frac{K_F}{f^3}(1+\beta_1f+\beta_2f^2).$$

For rough values $\beta_1=3\times10^3$ and $\beta_2=10^6$, the bracket is $1+20+46=67$, and

$$S=2.17\times10^{-10}\ \mathrm{mol/L},\qquad S/L=1.07\times10^{-6}.$$

About one lanthanum in a million is in solution. The rest is solid fluoride. This also justifies leaving lanthanum out of the charge balance.

I have left out a neutral dissolved LaF$_3$ complex. With formation constant $\beta_3$ it would add $\beta_3xf^3=\beta_3K_F$ to $S$, whatever the fluoride concentration. Even $\beta_3=10^{10}$ would add only $10^{-8}$ mol/L, about $5\times10^{-5}$ of the film. The film would still be almost wholly solid, but rinsing estimates based on $S$ would shrink in proportion.

I compared these short formulas with a numerical solution of all the mass and charge balances, in which either solid could form. Free fluoride and total dissolved lanthanum each agreed within 0.1%. That tests the approximations, not the rough constants.

**Q:** Could the solution simply stay supersaturated?

**A:** Equilibrium cannot tell us how long precipitation takes, but it gives the driving force. Suppose all the lanthanum is held in solution by forbidding the solid. The product $xf^3$ is then $9.5\times10^5$ times $K_F$, and the free energy released at that composition is $k_BT\ln(9.5\times10^5)=0.354$ eV per La. The solution is strongly unstable. Nucleation and growth decide when and where the solid appears, on the wafer or as particles in the liquid.

**Q:** Then perhaps 0.1 mol/L is a bad choice. Less HF means less fluoride. There may be a concentration that works.

**A:** For your film under 1 mm of liquid, a bound settles this for the rough constants used so far, provided the bath is HF and water with no other acid or salt. The full charge balance is

$$3x+2[\mathrm{LaF^{2+}}]+[\mathrm{LaF_2^+}]+H=f(1+K_2h)+w .$$

Every term on the left is non-negative. Dropping all but the first gives

$$3x\le f(1+K_2h)+w .$$

The solubility products require $f\le(K_F/x)^{1/3}$ and $w\le(K_{OH}/x)^{1/3}$, whether or not solids are present. First take $K_2h\ll1$. Then

$$3x\le x^{-1/3}\left(K_F^{1/3}+K_{OH}^{1/3}\right).$$

Multiply by $x^{1/3}/3$ and raise both sides to the power $3/4$:

$$x\le\left(\frac{K_F^{1/3}+K_{OH}^{1/3}}{3}\right)^{3/4}
=\left(\frac{10^{-6}+10^{-7}}{3}\right)^{3/4}=1.49\times10^{-5}\ \mathrm{mol/L}.$$

For $h<0.01$ the neglected factor is below 1.04, which raises the bound by at most 3%. For larger $h$ the bath is acidic, so $w$ is negligible. The positive charge of any dissolved lanthanum then makes $f(1+K_2h)\ge H=K_ah/f$, so $f$ is at least the value given by the formula above. That value increases with $h$, which gives $f>2.5\times10^{-3}$. Then $x<10^{-10}$, far below the bound.

Physically, each La$^{3+}$ needs three negative charges beside it. In this bath those charges are fluoride, its HF complex, or hydroxide, and both anions precipitate lanthanum.

The bound concerns the free ion. For the total, I solved the full balances from $10^{-6}$ to 1 mol/L HF, with your film and with a larger amount of oxide. The largest total found was $1.58\times10^{-5}$ mol/L, about 8% of the $2.03\times10^{-4}$ your film would need under 1 mm of liquid. That maximum lies near pH 8.6, where the hydrolysed ion LaOH$^{2+}$, left out here, matters: a rough hydrolysis constant of $10^{-8.8}$ to $10^{-8.5}$ raises the total to 10–11% and lowers the 13 mm below to 9–10 mm. Carbonate from air is also left out.

The depth matters here. Beyond about 13 mm of liquid, $L$ falls below that largest total, and a very dilute bath, near $4\times10^{-5}$ mol/L HF, could hold the whole film at equilibrium. The window is narrow at first: about 3.8 to $4.5\times10^{-5}$ mol/L at 15 mm. Your 0.1 mol/L bath still fails at such depths, because its $S$ stays near $2\times10^{-10}$ mol/L.

**Q:** So hydrochloric acid should be no better. It is an acid with an anion too.

**A:** Its anion has a very soluble lanthanum salt. If a salt MX$_3$ dissolves to a concentration $s$, it gives $s$ of the cation and $3s$ of the anion, so its ideal product is $s(3s)^3=27s^4$. Lanthanum chloride dissolves to roughly 3 mol/L, which gives $27\times3^4\approx2.2\times10^3$. At that concentration the ideal law is poor, so read only the magnitude. In 0.1 mol/L HCl with your film dissolved, the ion product is

$$2.03\times10^{-4}\times(0.1)^3=2.03\times10^{-7}.$$

It is ten decades below saturation. The remaining requirement is enough acid. With chloride as the anion, charge balance reads $3x+H=A+w$, where $A$ is the HCl concentration. While the solution stays acidic, $w$ is negligible and $H=A-3x$. After your film dissolves, $H=0.0994$ mol/L and the pH is still 1.0.

The supply limit is real. If $A$ is less than $3L$, the acid runs out and about $A/3$ dissolves, as long as $A/3$ is well above the hydroxide's own solubility in pure water, $(K_{OH}/27)^{1/4}=2.5\times10^{-6}$ mol/L. With $A=1.5L$, half the film remains. The full balances reproduce this estimate of the dissolved amount within 2%.

**Q:** You are comparing a bath at pH 2 with one at pH 1. Perhaps HCl wins because it is stronger.

**A:** Then hold the pH fixed. Take HCl at 0.0091 mol/L, which starts at the pH of the HF bath, 2.04, with the same film and liquid depth. It contains fifteen times the acid the film needs, and the calculated dissolved fraction is 1. At equal initial pH, one bath keeps all the lanthanum in solution and the other about a millionth. The difference is the anion.

**Q:** Yet HF does etch other high-k oxides. Fluoride cannot be bad in itself.

**A:** It is not. Fluoride helps when the metal forms a sufficiently stable soluble fluoro-complex. Imagine that lanthanum had a stable LaF$_4^-$. Over solid LaF$_3$ its concentration would be

$$[\mathrm{LaF_4^-}]=\beta_4xf^4=\beta_4\frac{K_F}{f^3}f^4=\beta_4K_Ff .$$

This rises with fluoride, while the free-ion concentration falls as $f^{-3}$. To hold your film this way would take

$$\beta_4\approx\frac{L}{K_Ff}=\frac{2.03\times10^{-4}}{10^{-18}\times0.00675}=3\times10^{16}.$$

I ran the full balances with this hypothetical complex, all else fixed. At ten times that $\beta_4$ the film dissolves completely; at one tenth, solid remains. So the model traces the failure to the lack of such a complex. Hafnium does form soluble fluoro-complexes, so success with hafnium oxide is no evidence about lanthanum oxide. Even there, solubility does not guarantee a fast etch.

**Q:** If fluoride is the trouble, can I mix the acids? HCl would push fluoride back into HF.

**A:** In principle, yes. Precipitation starts when $Lf^3=K_F$, if we ignore complexes, so the threshold is

$$f_*=\left(\frac{K_F}{L}\right)^{1/3}=1.70\times10^{-5}\ \mathrm{mol/L}.$$

Using $Hf=K_ah$, the corresponding HF concentration is

$$h_*=\frac{H}{K_a}\left(\frac{K_F}{L}\right)^{1/3}.$$

In your HCl bath, $h_*=0.0994\times1.70\times10^{-5}/(7\times10^{-4})=2.4\times10^{-3}$ mol/L. The full balances give $2.5\times10^{-3}$. So 0.1 mol/L HCl tolerates a little HF contamination, about 2.5% of the HCl concentration.

Now reverse the question and keep 0.1 mol/L HF. Solving the same equation for the acidity gives

$$H=\frac{K_ah}{f_*}=\frac{7\times10^{-4}\times0.1}{1.70\times10^{-5}}\approx4\ \mathrm{mol/L}.$$

A solution that concentrated is far from ideal, so this is an order of magnitude, not a recipe. It does show that "HF present" does not by itself imply "LaF$_3$ precipitates".

**Q:** Suppose I have already used HF. Can I rinse the fluoride away with more of it?

**A:** Given enough liquid, yes, but look at the amount. If each portion of fresh 0.1 mol/L HF leaves saturated, the volume needed is the lanthanum per area divided by $S$:

$$\frac{2.03\times10^{-8}}{2.17\times10^{-10}}\approx93\ \mathrm{L/cm^2}.$$

Transport gives a time. Let dissolved lanthanum cross a stagnant layer of thickness $\delta$ into a bath kept free of it. In steady state the profile is linear, with concentration $S$ at the surface and zero outside, so the flux is $DS/\delta$. For rough values $D=10^{-5}$ cm$^2$/s and $\delta=50$ µm, and with $S=2.17\times10^{-13}$ mol/cm$^3$,

$$t=\frac{2.03\times10^{-8}\times5\times10^{-3}}{10^{-5}\times2.17\times10^{-13}}=4.7\times10^7\ \mathrm{s}\approx1.5\ \text{years}.$$

The profile settles in about $\delta^2/D=2.5$ s, so the steady formula is suitable. Both figures depend on the neutral complex left out above: with $\beta_3=10^{10}$ they would fall to about 2 L/cm$^2$ and 12 days. A slow surface reaction would lengthen the time. Mechanical removal of loose fluoride would shorten it, and this estimate does not describe that.

The solid also takes more room than the oxide. With a rough 55 Å$^3$ per La, a dense fluoride layer that kept all the lanthanum would be $5\times55/41=6.7$ nm thick. An optical thickness reading might therefore fail to fall, although the oxide is gone. Whether the layer is dense and adherent is not decided by solubility.

**Q:** And after HCl, is rinsing harmless?

**A:** Watch for alkali. Hydroxide returns when $Lw^3=K_{OH}$, so

$$w=\left(\frac{10^{-21}}{2.03\times10^{-4}}\right)^{1/3}=1.7\times10^{-6}\ \mathrm{mol/L},$$

which is pH 8.2, or about 8.3 if LaOH$^{2+}$ is counted. Pure water added to a solution with excess HCl brings the pH towards 7 from below, so in this model it does not cause precipitation. An alkaline clean applied before the lanthanum has been flushed out can. So can an HF step, for the reason we began with.

**Q:** Your constants are rough and your ions are ideal. How much of this survives?

**A:** Start with the ions. Around an ion of charge $z$, the others form a screening cloud. In atomic units, with $\varepsilon$ the relative permittivity and $n_i$ the ion densities, the linearized Poisson–Boltzmann equation is

$$\nabla^2\phi=\kappa^2\phi,\qquad \kappa^2=4\pi l_B\sum_i n_iz_i^2,\qquad l_B=\frac{1}{\varepsilon k_BT}.$$

The term linear in $z_i$ vanished by neutrality. Outside an ion of radius $a$, $\phi=Ce^{-\kappa r}/r$. Gauss's law at $r=a$ requires $-\phi'(a)=z/(\varepsilon a^2)$, so $Ce^{-\kappa a}(1+\kappa a)=z/\varepsilon$. The cloud's own potential at the ion is the total at $a$ minus the bare part:

$$\frac{z}{\varepsilon a(1+\kappa a)}-\frac{z}{\varepsilon a}=-\frac{z\kappa}{\varepsilon(1+\kappa a)} .$$

Charging the ion from zero to $z$ gives a factor $1/2$, because this potential grows in proportion to the charge. Dividing the work by $k_BT$ gives the logarithm of the activity coefficient:

$$\ln\gamma_z=-\frac{z^2l_B\kappa}{2(1+\kappa a)}=z^2\ln\gamma_1 .$$

The last equality assumes the same radius $a$ for every ion, a simplification I keep below. For $\varepsilon=78$, $l_B=7.19$ Å. With $a=4.5$ Å, $\gamma_1=0.906$ in the HF bath and 0.775 in the HCl bath. At the surface of La$^{3+}$ the unscreened energy of a unit charge is $3l_B/a\approx4.8$ in units of $k_BT$. That is too large for the linearized equation to be accurate, so the corrections that follow are estimates. The concentration product of LaF$_3$ becomes $K_F/\gamma_1^{12}$, since $3^2+3\times1^2=12$. That alone is a factor 3.3 in the HF bath. But $K_a$ also rises, which frees more fluoride, and the complexes weaken. With all constants corrected, $S$ moves from 2.17 to about $2.7\times10^{-10}$ mol/L (2.71 at the ideal ionic strength, 2.74 if it is made self-consistent). The HF tolerated by the HCl bath rises from 2.5 to about $4\times10^{-3}$ mol/L (4.1 with one radius, 3.7 with a separate radius for each ion).

For the constants, take a case biased towards dissolution: $K_F$ a hundred times larger, as might suit a poorly ordered precipitate, and $\beta_1$ and $\beta_2$ each thirty times larger. The dissolved fraction in HF becomes 0.3%. Heating to 333.15 K with a generous reaction enthalpy of 0.5 eV changes an equilibrium constant by

$$\exp\left[\frac{0.5\ \mathrm{eV}}{k_B}\left(\frac1{298.15\ \mathrm K}-\frac1{333.15\ \mathrm K}\right)\right]=7.7 .$$

Applied to $K_F$ alone, that multiplies $S$ by the same factor. For your 5 nm film under 1 mm of 0.1 mol/L HF, none of these changes rescues the bath; the biased constants and the heating together give about 2%. The verdict on dilute HF is less robust. With the biased constants, HF near $4.5\times10^{-4}$ mol/L holds about 70% of the film, and with the heating factor as well, HF near $6\times10^{-4}$ mol/L holds all of it.

**Q:** How close is this to a real gate stack?

**A:** The dilute acids are realistic, but 5 nm is thick for a lanthanum oxide cap in a transistor gate, where a layer below about 1 nm is more typical. At 0.5 nm, with the other settings fixed, $L$ falls tenfold and the dissolved fraction in 0.1 mol/L HF rises to about $10^{-5}$, still negligible. With the biased constants, however, it is 3% under 1 mm of liquid, about 30% under 10 mm and complete under 100 mm, so for a thin cap in a large or flowing bath the outcome depends on constants known only roughly. Real films break the assumption of a pure hydroxide surface: they take up water and carbon dioxide, and after annealing they may be mixed with silicon or hafnium. An oxyfluoride may also form. The hundredfold change in $K_F$ indicates the sensitivity to a more soluble product, but I cannot put a number on a mixed oxide with these constants. For such a film, HCl's ability to hold lanthanum does not ensure that the whole film dissolves.

**Q:** Then my rule should not be "HF dissolves oxides".

**A:** Ask two questions of any etchant: can it break up the oxide, and can the resulting solution hold the metal? For your lanthanum film and liquid depth, 0.1 mol/L HF passes the first and fails the second; how badly it fails depends on the lanthanum per volume of liquid and on the solubility of the fluoride actually formed. Dilute HCl passes both, provided there is enough acid, little fluoride, and no alkaline step before the lanthanum is flushed away. Rates and damage to neighbouring layers must still be measured. The numerical output below lists the values behind these estimates.

## Computed results

```
Temperature: 298.15 K
Rough Ksp LaF3: 1e-18 (1 mol/L standard)
Rough Ksp La(OH)3: 1e-21 (1 mol/L standard)
Rough Ka HF: 0.0007 (1 mol/L standard)
Kw water: 1e-14 (1 mol/L standard)
Rough K2 for HF2-: 4 (1 mol/L standard)
Rough beta1 LaF(2+): 3e+03 (1 mol/L standard)
Rough beta2 LaF2(+): 1e+06 (1 mol/L standard)
Oxide film: 5 nm
Liquid depth: 1 mm
Rough oxide volume per La: 41 angstrom^3
Rough LaF3 volume per La: 55 angstrom^3
HF bath: 0.1 mol/L
HCl bath: 0.1 mol/L
La per area: 2.03e-08 mol/cm2
La if all dissolved: 0.000203 mol/L
K acid attack: 1e+21 (1 mol/L standard)
K conversion by HF: 3.43e+29 (1 mol/L standard)
Standard conversion energy: -1.75 eV per La
HF at coexistence of solids: 1.43e-10 mol/L
HF bath pH: 2.04
Free fluoride in HF: 0.00675 mol/L
Free La3+ in HF: 3.26e-12 mol/L
Total dissolved La in HF: 2.17e-10 mol/L
Dissolved fraction in HF: 1.07e-06
LaF3 supersaturation: 9.51e+05 (ratio)
Precipitation drive: 0.354 eV per La
Dense LaF3 thickness: 6.71 nm
HF volume to remove LaF3: 93.2 L/cm2
HCl pH after dissolution: 1
Dissolved fraction in HCl: 1
Dissolved fraction, HCl at HF pH: 1
Rough LaCl3 solubility: 3 mol/L
Ideal LaCl3 product: 2.19e+03 (1 mol/L standard)
LaCl3 ion product in bath: 2.03e-07
Bound on free La3+ in HF: 1.49e-05 mol/L
Largest total La in HF scan: 1.58e-05 mol/L
beta4 needed to dissolve film: 3e+16
HF tolerated in HCl: 0.00249 mol/L
HCl needed in HF, ideal: 4.04 mol/L
Hydroxide return pH: 8.23
Rough water permittivity: 78 (relative)
Rough ion size: 4.5 angstrom
Bjerrum length: 7.19 angstrom
Single-ion gamma in HF: 0.906
Single-ion gamma in HCl: 0.775
Dissolved La in HF, corrected: 2.71e-10 mol/L
HF tolerated, corrected: 0.00413 mol/L
Pessimistic dissolved fraction: 0.00317
Warm bath: 333.15 K
Chosen enthalpy bound: 0.5 eV
Warm-bath constant factor: 7.73
Rough diffusivity: 1e-05 cm2/s
Rough boundary layer: 50 micrometre
Diffusive LaF3 removal: 1.48 years
```
